\section*{Three ring protons and one changed setting}

\textbf{Lecturer:} Take the three ring protons of 2-furoic acid as a model system of three weakly coupled spins 1/2, named A, M and X. The model has an assumed $J_{AX}$ of 1 Hz, an assumed $J_{MX}$ of 2 Hz and a nonzero $J_{AM}$. We look at the cross peak with A along $\nu_1$ and M along $\nu_2$, so X is the passive spin. The question: if one setting changes, which way does the cross peak respond, and by how much?

\textbf{Student:} Which conventions? A sign prediction is empty without them.

\textbf{Lecturer:} The Hamiltonian is
\begin{equation}
\frac{H}{h}=\sum_k \nu_k I_{kz}+\sum_{k<l}J_{kl}I_{kz}I_{lz},
\end{equation}
and frequencies count as positive in the sense of $+\nu_k$. A pulse $\beta_x$ turns $\rho$ into $e^{-i\beta F_x}\rho\,e^{i\beta F_x}$, where $F_x$ is the sum over all spins. Pulses are ideal and relaxation is left out. The COSY sequence is $90^\circ_x - t_1 - \beta_x - t_2$ with $0<\beta<180^\circ$.

With X in state $m_X=\pm\frac12$, the A line shifts by $J_{AX}m_X$ and the M line by $J_{MX}m_X$. If X keeps its state through the mixing pulse, the components for $\alpha$ and $\beta$ are therefore separated by the vector $(J_{AX},J_{MX})$. If X flips, they are separated by $(J_{AX},-J_{MX})$.

\textbf{Student:} But the pulse hits X as hard as it hits A and M. Why should one pattern win?

\textbf{Lecturer:} Write the X populations as $E^{\alpha}=\frac12+X_z$ and $E^{\beta}=\frac12-X_z$. The pulse turns $X_z$ into $X_z\cos\beta-X_y\sin\beta$. The $X_y$ part would leave M and X both transverse, which gives no signal under this Hamiltonian. What remains is
\begin{equation}
E^{\alpha}\;\rightarrow\;\cos^2\tfrac{\beta}{2}\,E^{\alpha}+\sin^2\tfrac{\beta}{2}\,E^{\beta}.
\end{equation}
The active spins contribute a factor of size $\frac14\sin^2\beta$: A goes from transverse to longitudinal and M the other way, each with $\frac12\sin\beta$. This factor does not depend on X. The amplitudes for X unflipped and flipped are thus
\begin{equation}
a_u=\tfrac14\sin^2\beta\cos^2\tfrac{\beta}{2},\qquad
a_f=\tfrac14\sin^2\beta\sin^2\tfrac{\beta}{2},\qquad
r=\frac{a_f}{a_u}=\tan^2\tfrac{\beta}{2}.
\label{eq:r}
\end{equation}

\textbf{Student:} I would like one number that says how tilted the peak looks.

\textbf{Lecturer:} Fix one active component and the row in $\nu_1$ that belongs to X in $\alpha$ during $t_1$. Along $\nu_2$ that row has weight $1$ at $+J_{MX}/2$ and weight $r$ at $-J_{MX}/2$. The row for $\beta$ is its mirror image. The weighted means of the two rows differ by
\begin{equation}
D=\kappa J_{MX},\qquad \kappa=\frac{1-r}{1+r},
\label{eq:D}
\end{equation}
and for COSY $\kappa=\cos\beta$. The slope of the pattern is $D/J_{AX}$. Our reference is $\beta=$ 40$^\circ$, which gives $r=$ 0.132 and $D=$ 1.53 Hz.

\subsection*{Change 1: halve the mixing angle}

\textbf{Lecturer:} Go from 40$^\circ$ to 20$^\circ$. Predict first.

\textbf{Student:} A weaker pulse flips X less, so $r$ falls and $D$ moves up towards $J_{MX}$. Since $r$ goes as the square of a tangent, I say it falls to a quarter.

\textbf{Lecturer:} To less than a quarter. The tangent is convex between $0$ and $90^\circ$ and starts at zero, so halving its argument more than halves it. The calculation gives $r=$ 0.0311, which is 0.235 of the old value, and $D=$ 1.88 Hz.

\textbf{Student:} Then I would go on to one degree. What stops me?

\textbf{Lecturer:} The signal. With $u=\sin^2(\beta/2)$, equation \eqref{eq:r} becomes $a_u=u(1-u)^2$, whose derivative is $(1-u)(1-3u)$. Below $u=\frac13$ a smaller angle means a smaller peak, and both our angles lie there. The wanted component drops to 0.311 of its reference amplitude, and it tends to zero with $\beta$.

\subsection*{Change 2: take the supplementary angle}

\textbf{Lecturer:} Return to 40$^\circ$, then set the mixing pulse to 140$^\circ$.

\textbf{Student:} The active factor has the same sine, so I expect the same peak.

\textbf{Lecturer:} The active factor is the same, but the passive one is not. Past $90^\circ$ X is more likely to flip than to stay. Because $\tan(90^\circ-\beta/2)=1/\tan(\beta/2)$, the ratio $r$ turns into its inverse, 7.55. The cosine changes sign, so $D$ becomes $-$1.53 Hz: the tilt reverses at equal size.

\subsection*{Change 3: reverse the sign of one passive coupling}

\textbf{Lecturer:} Back to 40$^\circ$. Now replace $J_{AX}$ by $-J_{AX}$ and leave $J_{MX}$ alone.

\textbf{Student:} The flip probability knows nothing of couplings, so $r$ and $D$ stay. The two rows trade places along $\nu_1$, so the slope goes from 1.53 to $-$1.53. But that is what change 2 did! How can a tilt tell me the relative sign of two couplings?

\textbf{Lecturer:} By itself it cannot. Exchanging the flipped and unflipped weights puts the large weight where the offsets along $\nu_1$ and $\nu_2$ have opposite signs, and reversing $J_{AX}$ does the same. The two stick patterns coincide. You need the premise $\beta<90^\circ$. Then $\kappa>0$, and the sign of the slope is the sign of $J_{MX}/J_{AX}$.

\subsection*{Removing the flipped components}

\textbf{Student:} Small angles cost signal, large ones mix the patterns. Can $r$ be zero without a vanishing pulse?

\textbf{Lecturer:} Yes, by adding filtered spectra. Use $90^\circ_x - t_1 - 90^\circ_x - (\pm p) - 90^\circ_{-x} - t_2$, where the bracket passes coherence orders $+p$ and $-p$ with equal amplitude. Weight the spectrum of order $p$ by $w_p$ and add.

A filter for order $p$ is a Fourier integral over rotations $e^{-i\varphi F_z}$. The pulses on either side convert each of these into $e^{-i\varphi F_y}$. That rotation takes $A_x$ to $A_z$ with factor $-\sin\varphi$, $M_z$ to $M_x$ with factor $\sin\varphi$, and each passive $z$ operator to itself with factor $\cos\varphi$. A term $A_xM_z$ with $n$ passive $z$ operators is therefore transferred with
\begin{equation}
G_n(\varphi)=-\sin^2\varphi\cos^n\varphi=\sum_{p\ge0}g_{n,p}\cos p\varphi,
\qquad T_n=\sum_p w_p\,g_{n,p}.
\label{eq:G}
\end{equation}
Terms with $A_y$ are left on A by this rotation and make no such cross peak.

\textbf{Student:} And what must $T_n$ satisfy?

\textbf{Lecturer:} If $T_n$ is the same for every $n$, the passive operators pass through unchanged and no passive spin flips. Choose
\begin{equation}
w_p=\frac{p^2}{4}\ (p\ \text{even}),\qquad w_p=\frac{p^2-1}{4}\ (p\ \text{odd}).
\end{equation}
The $p^2$ part gives $\frac14\sum_p p^2g_{n,p}=-\frac14G_n''(0)=\frac12$. The correction for odd $p$ involves $\sum_{\text{odd}}g_{n,p}=\frac12[G_n(0)-G_n(\pi)]=0$. So $T_n=\frac12$ for every $n$. Orders 0 and 1 get weight zero, and orders 2, 3 and 4 get 1, 2 and 4.

\textbf{Student:} The correction adds nothing to the cross peak. Why keep it?

\textbf{Lecturer:} It sets $w_1=0$, so no single-quantum spectrum has to be recorded. Three spins reach order 3 at most, so our model needs the weights 1 and 2. The result is $r=0$ and $D=J_{MX}$. What remains is the connected transitions, those of A and M that share an energy level, displaced by $(J_{AX},J_{MX})$.

\subsection*{Change 4: mis-set the triple-quantum weight}

\textbf{Lecturer:} Keep $w_2=1$ and lower $w_3$ from 2 to 1.8.

\textbf{Student:} The triple-quantum part is there to cancel the flipped components. With less of it some survive, with positive sign, and $D$ falls.

\textbf{Lecturer:} Right. Equation \eqref{eq:G} gives $g_{0,2}=\frac12$ and $g_{1,3}=\frac14$, so
\begin{equation}
\kappa=\frac{T_1}{T_0}=\frac{w_3}{2w_2},\qquad
r=\frac{2w_2-w_3}{2w_2+w_3}.
\end{equation}
Here $r=$ 0.0526 and $D=$ 1.80 Hz. A plain COSY has the same $r$ at a mixing angle of 25.8$^\circ$.

\textbf{Student:} And if I overshoot, with $w_3=$ 2.2? The formula gives $D=$ 2.20 Hz, more than $J_{MX}$. A mean cannot lie outside its own sticks.

\textbf{Lecturer:} It can when one weight is negative. Overshooting gives $r=-$0.0476: the flipped components return with inverted sign and push the mean outwards. The sticks themselves stay at $\pm J_{MX}/2$.

\subsection*{Change 5: add a fourth coupled spin}

\textbf{Lecturer:} Last one. A second passive spin Q joins the model, but you still add only orders 2 and 3 with weights 1 and 2.

\textbf{Student:} Those weights worked for X. I predict that they work for X and Q separately, hence for both.

\textbf{Lecturer:} The last step fails. The term with both $X_z$ and $Q_z$ has $n=2$, and $G_2=-\frac18+\frac18\cos4\varphi$. It needs order 4, which you left out, so $T_2=0$ while $T_0=T_1=\frac12$. Let $s=+1$ mark an unflipped spin and $s=-1$ a flipped one. The passive amplitude is
\begin{equation}
\tfrac14\left[T_0+(s_X+s_Q)T_1+s_Xs_QT_2\right].
\end{equation}
It equals $\frac38$ with neither spin flipped, $\frac18$ with either one flipped and $-\frac18$ with both flipped. Each unwanted component has one third of the wanted size, and the doubly flipped one is inverted.

\textbf{Student:} And adding order 4 with weight 4 makes $T_2=\frac12$, so the four amplitudes become $\frac12$, 0, 0 and 0.